# Many-body and projective residuals in multireference transformation theories

## Premises and notation

The Hamiltonian $H$ is a Hermitian operator with one- and two-body terms in a finite basis of orthonormal spin orbitals. All matrix elements and amplitudes are real. The spin orbitals are divided into core ($i,j$), active ($u,v,w,x$) and virtual ($a,b$) orbitals, and $p,q,r,s$ run over all three sets. The *active space* is spanned by the determinants of a fixed electron number in which every core orbital is filled and every virtual orbital is empty. The reference $\Psi$ is a normalised state in this space, and $\langle O\rangle=\langle\Psi|O|\Psi\rangle$.

A string of rank $m$, or $m$-body string, and its density are

$$a^{p_1\dots p_m}_{q_1\dots q_m}=a^\dagger_{p_1}\cdots a^\dagger_{p_m}a_{q_m}\cdots a_{q_1},\qquad \gamma^{p_1\dots p_m}_{q_1\dots q_m}=\langle a^{p_1\dots p_m}_{q_1\dots q_m}\rangle. \tag{1}$$

We take the active orbitals to be natural spin orbitals of $\Psi$. The one-particle density $\gamma$ and the hole density $\eta=1-\gamma$ are then diagonal:

$$\gamma^p_q=n_p\delta_{pq},\qquad \langle a_qa^\dagger_p\rangle=\eta_p\delta_{pq},\qquad \eta_p=1-n_p, \tag{2}$$

with $n_i=1$ and $n_a=0$. An *excitation* moves electrons from core or active orbitals into active or virtual orbitals. It is *external* if it carries at least one core or virtual index. Its *class* is its pattern of orbital types, such as $ij\to ab$ or $uv\to ab$.

## Normal order with respect to a correlated state

A *contraction* selects $\ell$ creators and $\ell$ annihilators of a string, brings them together in the order of Eq. (1) with the sign of the permutation, and replaces them by a number. For $\ell=1$ the number is $\gamma^p_q$, and for $\ell\ge2$ it is an element of the cumulant $\lambda_\ell$. The cumulants are defined recursively by the requirement that each density equal the sum of all fully contracted terms of its string. At rank two,

$$\gamma^{pq}_{rs}=\gamma^p_r\gamma^q_s-\gamma^p_s\gamma^q_r+\lambda^{pq}_{rs}. \tag{3}$$

The Mukherjee–Kutzelnigg normal order, written with braces, is also defined recursively. A string equals its normal-ordered form plus all terms with one or more contractions, the uncontracted operators being left in braces. Operators anticommute inside braces. The first two cases are

$$\begin{aligned}a^p_q&=\{a^p_q\}+\gamma^p_q,\\ a^{pq}_{rs}&=\{a^{pq}_{rs}\}+\gamma^p_r\{a^q_s\}+\gamma^q_s\{a^p_r\}-\gamma^p_s\{a^q_r\}-\gamma^q_r\{a^p_s\}+\gamma^{pq}_{rs}.\end{aligned} \tag{4}$$

The fully contracted terms already account for the expectation value of a string. Induction on its length therefore gives, for every non-empty string,

$$\langle\{\cdots\}\rangle=0. \tag{5}$$

We use the generalised Wick theorem of Mukherjee and Kutzelnigg, for a reference of definite electron number. It states that the expectation value of a product of two normal-ordered strings is the sum of all fully contracted terms in which every contraction contains operators of both strings. A pair contraction gives $n_p$ if the creator stands on the left and $\eta_p$ if the annihilator does. Larger contractions give cumulants. For example,

$$\langle\{a^q_p\}\{a^r_s\}\rangle=\eta_pn_q\,\delta_{pr}\delta_{qs}+\lambda^{qr}_{ps}, \tag{6}$$

which also follows directly from $a^q_pa^r_s=\delta_{pr}a^q_s+a^{qr}_{ps}$ and Eqs. (3) and (4).

**A cumulant vanishes unless all its indices are active.** A density with a virtual index is zero, because $a_a\Psi=0$, and by induction on the rank so is the cumulant. In a density with a core creator, anticommute $a_i^\dagger$ to the right, where it annihilates $\Psi$. What remains is the sum of its pair contractions, each multiplied by a density of lower rank. These are the terms of the cumulant expansion in which $a_i^\dagger$ belongs to a pair. The terms in which it belongs to a cumulant thus sum to zero, and induction on the rank makes each such cumulant vanish. The adjoint argument covers a core annihilator.

No contraction therefore joins an active operator to a core or virtual one. A normal-ordered string factorises, up to a sign, into an active normal-ordered string and a string of core and virtual operators in ordinary particle–hole order. In that order virtual annihilators and core creators stand on the right, so a normal-ordered string that contains either annihilates every state of the active space.

## The two sets of conditions

Let $\tau_\mu$ denote the distinct normal-ordered external single and double excitations, and let $T=\sum_\mu t_\mu\tau_\mu$. We consider two transformations $\bar H=U^{-1}HU$.

- A transformation step of multireference equation-of-motion coupled-cluster theory (MR-EOM-CC) has $U=\{e^T\}$, and $\bar H$ is afterwards diagonalised in a space of determinants. Each $\tau_\mu$ raises the number of core holes plus virtual electrons, so $U-1$ is nilpotent and $U$ is invertible.
- Canonical transformation (CT) theory has $U=e^A$ with $A=T-T^\dagger$, so that $U$ is unitary and $\bar H$ is Hermitian.

In either case $\bar H$ conserves the electron number and has the expansion

$$\bar H=\bar E+\sum_{m\ge1}\frac1{(m!)^2}\sum\bar h_{p_1\dots p_m,\,q_1\dots q_m}\{a^{p_1\dots p_m}_{q_1\dots q_m}\}. \tag{7}$$

The inner sum runs over all indices, and the coefficients are antisymmetric within each index group. Equation (5) gives $\bar E=\langle\bar H\rangle$.

The *many-body residual* of $\tau_\mu$ is its coefficient $\bar h_\mu$ in Eq. (7). The *projective residual* $R_\mu$ is the overlap of $\bar H\Psi$ with $\tau_\mu\Psi$. The two candidate conditions on the amplitudes are

$$\bar h_\mu=0\qquad\text{and}\qquad R_\mu\equiv\langle\tau_\mu^\dagger\bar H\rangle=0. \tag{8}$$

The adjoint of an external excitation contains a virtual annihilator or a core creator, so $\tau_\mu^\dagger\Psi=0$. For a real Hermitian $\bar H$ it follows that

$$\langle[\bar H,\tau_\mu-\tau_\mu^\dagger]\rangle=\langle\bar H\tau_\mu\rangle+\langle\tau_\mu^\dagger\bar H\rangle=2R_\mu. \tag{9}$$

The vanishing of this commutator, the generalised Brillouin condition of CT theory, is thus the projective condition.

## The projection in terms of the coefficients

Take $\tau_\mu=\{a^{p_1\dots p_m}_{q_1\dots q_m}\}$, insert Eq. (7) into $R_\mu$, and apply the Wick theorem. The scalar $\bar E$ drops out by Eq. (5). A term without cumulants pairs each operator of $\tau_\mu^\dagger$ with one operator of $\bar H$, so it comes from the part of $\bar H$ of rank $m$.

Each annihilator $a_p$ of $\tau_\mu^\dagger$ then supplies $\eta_p$, and each creator $a_q^\dagger$ supplies $n_q$. The pairing that matches the indices in their given order is nested and has a positive sign. Every other pairing differs from it by permutations of the two index groups, whose signs are cancelled by the antisymmetry of $\bar h$. The $(m!)^2$ equal terms cancel the prefactor in Eq. (7), and

$$\boxed{R_\mu=\eta_{p_1}\cdots\eta_{p_m}\,n_{q_1}\cdots n_{q_m}\,\bar h_\mu+C_\mu.} \tag{10}$$

Here $C_\mu$ collects the terms with at least one cumulant. It is linear in the coefficients of $\bar H$. A cumulant can take unequal numbers of operators from the two strings, so $C_\mu$ can contain coefficients whose rank differs from $m$.

### Sectors

To evaluate $C_\mu$, define a *sector* $\sigma$ by a set of core holes and a set of occupied virtual orbitals. Let $Q_\sigma$ be the product of core annihilators and virtual creators that produces it. By the factorisation found above, for every state $\Phi$ of the active space,

$$\bar H\Phi=\sum_\sigma Q_\sigma B_\sigma\Phi, \tag{11}$$

where $B_\sigma$ is a sum of normal-ordered active strings. Different sectors are orthogonal, and $Q_\sigma^\dagger Q_\sigma$ acts as the identity on states with a full core and empty virtual orbitals. Each $R_\mu$ therefore reduces to an expectation value of active operators, involving the single $B_\sigma$ of its own sector.

### Core-to-virtual excitations

For $Q_\sigma=a^{ab}_{ij}$ the active operator is

$$B_\sigma=\bar h_{ab,ij}+\sum_{uv}\bar h_{abu,ijv}\{a^u_v\}+\dots, \tag{12}$$

where the further terms are normal-ordered active strings of higher rank. The projector has no active operators, so $R_{ab,ij}=\langle B_\sigma\rangle$. Equation (5) removes every term except the first. The same argument applies to $Q_\sigma=a^a_i$, and hence

$$\boxed{R_{ab,ij}=\bar h_{ab,ij},\qquad R_{a,i}=\bar h_{a,i}.} \tag{13}$$

The two conditions coincide for core-to-virtual doubles and singles, whatever the rank of $\bar H$ and whatever the cumulants of $\Psi$.

### Classes with active indices

Suppose now that $\bar H$ has rank at most two. Removing the core and virtual operators leaves the middle column of the following table, and the Wick theorem gives the last column. Sums run over the active indices that do not label the class.

| Class | Active expectation value | Projective residual |
|---|---|---|
| $iu\to ab$ | $\sum\bar h_{ab,ix}\langle a_u^\dagger a_x\rangle$ | $n_u\bar h_{ab,iu}$ |
| $ij\to au$ | $\sum\bar h_{ax,ij}\langle a_ua_x^\dagger\rangle$ | $\eta_u\bar h_{au,ij}$ |
| $uv\to ab$ | $\frac12\sum\bar h_{ab,wx}\langle a_u^\dagger a_v^\dagger a_xa_w\rangle$ | $n_un_v\bar h_{ab,uv}+\frac12\sum\lambda^{uv}_{wx}\bar h_{ab,wx}$ |
| $ij\to uv$ | $\frac12\sum\bar h_{wx,ij}\langle a_va_ua_w^\dagger a_x^\dagger\rangle$ | $\eta_u\eta_v\bar h_{uv,ij}+\frac12\sum\lambda^{wx}_{uv}\bar h_{wx,ij}$ |
| $iv\to au$ | $\sum\bar h_{aw,ix}\langle\{a^v_u\}\{a^w_x\}\rangle$ | $\eta_un_v\bar h_{au,iv}+\sum\lambda^{vw}_{ux}\bar h_{aw,ix}$ |
| $u\to a$ | $\sum\bar h_{a,x}\langle a_u^\dagger a_x\rangle+\frac12\sum\bar h_{av,wx}\langle a_u^\dagger\{a_v^\dagger a_xa_w\}\rangle$ | $n_u\bar h_{a,u}+\frac12\sum\lambda^{uv}_{wx}\bar h_{av,wx}$ |
| $i\to u$ | $\sum\bar h_{x,i}\langle a_ua_x^\dagger\rangle+\frac12\sum\bar h_{vw,ix}\langle a_u\{a_v^\dagger a_w^\dagger a_x\}\rangle$ | $\eta_u\bar h_{u,i}-\frac12\sum\lambda^{vw}_{ux}\bar h_{vw,ix}$ |

In the last two rows the three operators in braces cannot contract among themselves, so all four operators form one cumulant. The minus sign arises when $a_u$ is moved past three operators into the order of Eq. (1).

The two remaining classes are the semi-internal doubles $vw\to au$ and $iv\to uw$. Their projectors have three active operators and $B_\sigma$ has at most three, so their residuals contain cumulants up to $\lambda_3$.

If $\bar H$ has terms of higher rank, they enter through further cumulants. The three-body part adds $\frac12\sum\bar h_{abv,iwx}\{a^{abv}_{iwx}\}$ to the sector of the first row. Its active expectation value is the one found in the row $u\to a$, so

$$R_{ab,iu}=n_u\bar h_{ab,iu}+\frac12\sum_{vwx}\lambda^{uv}_{wx}\bar h_{abv,iwx}+\dots, \tag{14}$$

where the dots stand for the contributions of rank four and higher. A single active index is thus enough to separate the two conditions when $\bar H$ is not truncated.

### When the conditions are equivalent

For $\bar H$ of rank at most two, the component of $\bar H\Psi$ in an external sector is $\sum_\nu\bar h_\nu\tau_\nu\Psi$, summed over the singles and doubles of that sector. Therefore

$$R_\mu=\sum_\nu S_{\mu\nu}\bar h_\nu,\qquad S_{\mu\nu}=\langle\tau_\mu^\dagger\tau_\nu\rangle. \tag{15}$$

If all the many-body residuals of the sector vanish, so do the projective ones. Conversely, vanishing projective residuals place the vector $\bar h$ in the null space of the Gram matrix $S$. This forces $\bar h=0$ if and only if the states $\tau_\nu\Psi$ are linearly independent.

The many-body conditions set the operator $B_\sigma$ to zero, whereas the projective conditions set the vector $B_\sigma\Psi$ to zero. By Eq. (11), the many-body conditions remove the component of $\bar H\Phi$ in that sector for every state $\Phi$ of the active space. In the diagonalisation step of MR-EOM-CC, the matrix elements that lead from the active space into a sector so treated therefore come from the terms of rank three and higher alone.

## Closing the commutator series

The CT Hamiltonian is given by the Baker–Campbell–Hausdorff series

$$\bar H=H+[H,A]+\tfrac1{2!}[[H,A],A]+\dots$$

Reordering a product of strings of ranks $m$ and $m'$ gives one string of rank $m+m'$ and strings of lower rank. The leading string is the same for both orders of the factors and cancels in a commutator. For an operator $O$ of rank at most two, $[O,A]$ thus has rank at most three.

The definition of normal order gives, for a three-body string,

$$\begin{aligned}a^{pqr}_{p'q'r'}&=\{a^{pqr}_{p'q'r'}\}+\sum_9\pm\gamma^p_{p'}\{a^{qr}_{q'r'}\}+\sum_9\pm\gamma^{pq}_{p'q'}\{a^r_{r'}\}+\gamma^{pqr}_{p'q'r'},\\ \gamma^{pqr}_{p'q'r'}&=\sum_6\pm\gamma^p_{p'}\gamma^q_{q'}\gamma^r_{r'}+\sum_9\pm\gamma^p_{p'}\lambda^{qr}_{q'r'}+\lambda^{pqr}_{p'q'r'}.\end{aligned} \tag{16}$$

Each sum runs over the stated number of distinct index assignments, with the signs of the permutations. In the coefficient of the one-body string, two pair contractions and a cumulant have been combined by Eq. (3).

Define $[O,A]_{1,2}$ by discarding from $[O,A]$ the normal-ordered three-body strings and the cumulant $\lambda_3$. *Linearised CT* makes this replacement in every commutator:

$$\bar H_{1,2}=\sum_{m=0}^\infty\frac{\mathcal L^mH}{m!}=e^{\mathcal L}H,\qquad \mathcal LO=[O,A]_{1,2}. \tag{17}$$

Three consequences follow.

1. At fixed amplitudes, $\mathcal L$ is a linear map of the finite-dimensional space of operators of rank at most two into itself. Its exponential series converges for all amplitudes.
2. Equations (4) and (16) show that $\mathcal L$ is built from the amplitudes, $\gamma$ and $\lambda_2$. Repeating the map brings in no higher density. The discarded $\lambda_3$ is a scalar and commutes with $A$, so retaining it would change $\bar E$ and leave the one- and two-body coefficients as they are.
3. The truncation commutes with taking the adjoint, so $\bar H_{1,2}$ is Hermitian and of rank at most two. Equations (9) and (15) and the table apply to it. Its many-body residuals need $\gamma$ and $\lambda_2$ alone. So do its projective residuals, provided $\lambda_3$ is also omitted in the two semi-internal classes.

## Illustration: breaking the bonds of a model N₂ molecule

### The model

We represent the triple bond of N₂ by three identical, uncoupled two-electron bonds. All parameters are assumed, and the results are those of the model. The reference is a product of bond states, so no contraction links two bonds and their energies add. We treat one bond.

From here on the labels denote spatial orbitals: the bonding orbital $1$ and the antibonding orbital $2$ are active, and $a$ is virtual. The indices $k$ and $l$ denote the two active orbitals, with $l\ne k$. Let $N_p$ count the electrons in orbital $p$, and define $P_p^\dagger=a^\dagger_{p\alpha}a^\dagger_{p\beta}$ and $D_p=P_p^\dagger P_p$, where $\alpha$ and $\beta$ are the spin states. Then $[P_p,P_p^\dagger]=1-N_p$ and $[N_p,P_p^\dagger]=2P_p^\dagger$, and these operators commute for different orbitals. With

$$X_k=P_a^\dagger P_k+P_k^\dagger P_a,\qquad Y_k=P_a^\dagger P_k-P_k^\dagger P_a,\qquad Z=P_1^\dagger P_2+P_2^\dagger P_1,$$

the model is

$$H=H_0+g(X_1+X_2),\qquad H_0=\tfrac12\Delta(N_2-N_1)+\epsilon_aN_a+KZ,\qquad A=t_1Y_1+t_2Y_2. \tag{18}$$

We take $K>0$ and $0\le\Delta<2\epsilon_a$, and represent stretching by closing the gap $\Delta$. Both $H$ and $A$ conserve the parity of each $N_p$, so the residuals of all other external excitations vanish.

On the two active pair states, $H_0$ has diagonal elements $\mp\Delta$ and off-diagonal element $K$. Its lower eigenstate is the reference:

$$\Psi=(c_1P_1^\dagger+c_2P_2^\dagger)|0\rangle,\qquad \mathbf c=(\cos\phi,-\sin\phi),\qquad \tan2\phi=K/\Delta, \tag{19}$$

with $0<\phi\le\pi/4$ and energy $E_0=-\sqrt{\Delta^2+K^2}$. The spin-orbital occupations are $n_k=c_k^2$. Also $\langle D_k\rangle=n_k$ and $\langle P_1^\dagger P_2\rangle=c_1c_2\equiv\kappa$. We abbreviate $s_k=1-2n_k$.

Let $\bar h_k$ be the coefficient of $X_k$ in $\bar H_{1,2}$. By Eq. (3) the two cumulants in the row $uv\to ab$ are $n_k-n_k^2$ and $\kappa$, so

$$R_k=n_k^2\bar h_k+C_k=c_k\,(\mathbf c\cdot\bar{\mathbf h}),\qquad C_k=(n_k-n_k^2)\bar h_k+\kappa\bar h_l. \tag{20}$$

The Gram matrix $\mathbf c\mathbf c^{\mathsf T}$ has rank one. There are two many-body conditions, $\bar h_1=\bar h_2=0$, and one projective condition, $\mathbf c\cdot\bar{\mathbf h}=0$. In the projective case we exclude the null direction from the amplitudes by the convention $\mathbf t=\theta\mathbf c$.

### Summing the series

Every three-body string that arises contains virtual operators, which do not contract. Normal ordering its active part and dropping the uncontracted term gives

$$\begin{aligned}N_kX_l&\to2n_kX_l,& N_kD_a&\to2n_kD_a,\\ N_aZ&\to2\kappa N_a,& N_aD_k&\to n_kN_a(N_k+s_k).\end{aligned} \tag{21}$$

The last replacement uses Eq. (4) in the form $D_k=\{D_k\}+n_k(N_k-2n_k)+n_k$. The operators $N_l$, $D_l$ and $N_aN_k$ commute with $Y_k$, and the other commutators are as follows.

| $O$ | $[O,Y_k]$ | $[O,Y_k]_{1,2}$ |
|---|---|---|
| $N_a$, $-N_k$ | $2X_k$ | $2X_k$ |
| $D_a$, $-D_k$ | $X_k$ | $X_k$ |
| $N_aN_l$ | $2N_lX_k$ | $4n_lX_k$ |
| $Z$ | $-(1-N_k)X_l$ | $-s_kX_l$ |
| $X_l$ | $(1-N_a)Z$ | $F_0\equiv Z-2\kappa N_a$ |
| $X_k$ | $2D_k(1-N_a)-2D_a(1-N_k)$ | $F_k\equiv2(D_k-n_kN_aN_k-n_ks_kN_a-s_kD_a)$ |

The series thus closes on eleven operators. With $\mathbf X=(X_1,X_2)$, the table gives

$$\mathcal LH_0=(W\mathbf t)\cdot\mathbf X,\qquad W=\begin{pmatrix}2\epsilon_a+\Delta&-Ks_2\\-Ks_1&2\epsilon_a-\Delta\end{pmatrix}. \tag{22}$$

For any vector $\mathbf y$ it also gives

$$\mathcal L(\mathbf y\cdot\mathbf X)=y_1t_1F_1+y_2t_2F_2+(y_1t_2+y_2t_1)F_0.$$

Since $\langle F_k\rangle=2n_k$ and $\langle F_0\rangle=2\kappa$, the expectation value of this operator is $2(\mathbf c\cdot\mathbf t)(\mathbf c\cdot\mathbf y)$. The next commutator requires

$$\begin{aligned}[F_k,Y_k]_{1,2}&=-2(1+2n_ks_k+s_k)X_k=-4(1-2n_k^2)X_k,\\ [F_k,Y_l]_{1,2}&=-2(4n_k^2+2n_ks_k+s_k)X_l=-2X_l,\\ [F_0,Y_k]_{1,2}&=-s_kX_l-4\kappa X_k.\end{aligned}$$

Collecting terms gives $\mathcal L^2(\mathbf y\cdot\mathbf X)=(M\mathbf y)\cdot\mathbf X$, with

$$M_{kk}=-4(1-2n_k^2)t_k^2-4\kappa t_kt_l-s_lt_l^2,\qquad M_{kl}=-(2+s_l)t_kt_l-4\kappa t_k^2. \tag{23}$$

Put $\mathbf g=(g,g)$. Even powers of $\mathcal L$ acting on $\mathbf g\cdot\mathbf X$ and odd powers acting on $H_0$ produce the $X_k$. The other powers produce the energy. Equation (17) becomes

$$\begin{aligned}\bar{\mathbf h}&=\sum_{m=0}^\infty M^m\left[\frac{\mathbf g}{(2m)!}+\frac{W\mathbf t}{(2m+1)!}\right],\\ \bar E&=E_0+2(\mathbf c\cdot\mathbf t)\;\mathbf c\cdot\sum_{m=0}^\infty M^m\left[\frac{\mathbf g}{(2m+1)!}+\frac{W\mathbf t}{(2m+2)!}\right].\end{aligned} \tag{24}$$

We take the solutions that tend to $\mathbf t=0$ as $g\to0$. The relation $\Delta\sin2\phi=K\cos2\phi$ gives $\mathbf c^{\mathsf T}W=\Omega\,\mathbf c^{\mathsf T}$, with $\Omega=2\epsilon_a+\Delta\cos2\phi$. Both sets of conditions imply $\mathbf c\cdot\bar{\mathbf h}=0$, and $M$ is of order $g^2$. Both therefore give $\mathbf c\cdot\mathbf t=-\mathbf c\cdot\mathbf g/\Omega+O(g^3)$ and

$$\bar E-E_0=-\frac{(\mathbf c\cdot\mathbf g)^2}{\Omega}+O(g^4). \tag{25}$$

For comparison, let $E_{\rm CI}$ be the lowest eigenvalue of $H$ on the three pair states, where its matrix is

$$\begin{pmatrix}-\Delta&K&g\\K&\Delta&g\\g&g&2\epsilon_a\end{pmatrix}.$$

Second-order perturbation theory gives $E_{\rm CI}-E_0$ in the form of Eq. (25), with the denominator $2\epsilon_a-E_0=\Omega+K\sin2\phi$. The truncation thus omits $K\sin2\phi$ from the denominator and overestimates the second-order energy lowering. The omitted term grows to $K$ as the gap closes.

### Numbers

We assume $K$ = 3 eV, $\epsilon_a$ = 15 eV and $g$ = 2 eV, together with the three assumed gaps in the table. The conditions are solved with Eq. (24) summed through $m=3$. Energies are per bond.

| Quantity | $\Delta$ = 9 eV | $\Delta$ = 3 eV | $\Delta$ = 1 eV |
|---|---|---|---|
| Antibonding occupation $n_2$ | 0.0257 | 0.146 | 0.342 |
| **Projective condition** | | | |
| $t_1$ | -0.0425 | -0.0312 | -0.0121 |
| $t_2$ | 0.0069 | 0.0129 | 0.0087 |
| $\bar h_1$ (eV) | 0.329 | 0.946 | 1.616 |
| $\bar h_2$ (eV) | 2.025 | 2.283 | 2.242 |
| $n_1^2\bar h_1$ (eV) | 0.312 | 0.689 | 0.700 |
| $C_1$ (eV) | -0.312 | -0.689 | -0.700 |
| $\bar E-E_0$ (meV) | -71.16 | -36.55 | -6.77 |
| **Many-body conditions** | | | |
| $t_1$ | -0.0575 | -0.0651 | -0.0666 |
| $t_2$ | -0.0867 | -0.0688 | -0.0667 |
| $\bar E-E_0$ (meV) | -70.95 | -36.60 | -6.80 |
| **Diagonalisation** | | | |
| $E_{\rm CI}-E_0$ (meV) | -69.63 | -35.00 | -6.43 |

The two linearised CT energies, which agree through second order by Eq. (25), give values of $\bar E-E_0$ that differ by at most 0.39 percent at these gaps. Both lie below $E_{\rm CI}$, in the direction given by the second-order denominators.

The two transformed Hamiltonians differ in their coupling terms. The many-body solution removes both couplings. The projective solution leaves $\bar h_2$ larger than the bare coupling $g$ at all three gaps, and reaches $R_k=0$ through cancellation between the occupation term and the cumulant term of Eq. (10).

At $\Delta=0$ this cancellation needs no transformation. There $n_1=n_2=\frac12$ and $\kappa=-\frac12$, so at $\mathbf t=0$ Eq. (20) gives $n_k^2\bar h_k=g/4$ and $C_k=-g/4$. The projective residuals of the dissociated model bond vanish while both many-body residuals equal $g$.